**Compensated 1-2-1 density filter**

For phase advance $\theta=k\Delta x$, with wavenumber $k$ and cell size $\Delta x$, one $(1,2,1)/4$ filter has the response $\cos^2(\theta/2)$. The compensator $(-1,6,-1)/4$ changes the combined response to $1-\sin^4(\theta/2)$. The program solves the charge, no-shift and quadratic-loss conditions symbolically and asserts that the solution is unique. It applies the stencils to waves on a 64-cell periodic grid and asserts agreement with both responses. At eight cells per wavelength the output shows amplitude losses of 14.6 % after the filter and 2.1 % after both passes. Further assertions cover linear deposition, the Poisson solution, the field on the particles, random-particle noise and the overshoot at a sharp edge. For the example ripple, the field on the particles is 19.7 V/cm without a filter, 16.8 V/cm with it and 19.3 V/cm after compensation, against 23.0 V/cm in the continuum.

## Check in Python

```python
"""
Result under test: after one (1,2,1)/4 density filter, the unique three-point
stencil that keeps charge, gives no long-wave shift and removes the quadratic
loss is (-1,6,-1)/4. With theta = k*dx the filter response is cos(theta/2)^2
and the compensated response is 1 - sin(theta/2)^4.
Symbols: k wavenumber, dx cell size, response = factor multiplying exp(i*k*x).
The example is a density ripple on a periodic particle-in-cell grid.
"""
import numpy as np
import sympy as sp
from scipy.constants import e, epsilon_0

CELLS = 64
nodes = np.arange(CELLS)


def apply_stencil(weights, values):
    half = len(weights) // 2
    return sum(w * np.roll(values, half - i) for i, w in enumerate(weights))


def measured_response(stencils, cells_per_wave):
    wave = np.exp(2j * np.pi * nodes / cells_per_wave)
    result = wave
    for stencil in stencils:
        result = apply_stencil(stencil, result)
    assert np.allclose(result / wave, (result / wave)[0], atol=1e-12)
    return np.mean(result * wave.conj())


# Solve for the compensator from the long-wave conditions on the product.
theta_s = sp.symbols("theta", real=True)
left, middle, right = sp.symbols("left middle right", real=True)


def symbolic_response(weights):
    half = len(weights) // 2
    return sum(w * sp.exp(sp.I * theta_s * (i - half))
               for i, w in enumerate(weights))


filter_exact = [sp.Rational(1, 4), sp.Rational(1, 2), sp.Rational(1, 4)]
product = symbolic_response(filter_exact) * symbolic_response(
    [left, middle, right])
conditions = [product.subs(theta_s, 0) - 1,
              sp.expand(sp.diff(product, theta_s).subs(theta_s, 0) / sp.I),
              sp.expand(sp.diff(product, theta_s, 2).subs(theta_s, 0))]
solutions = list(sp.linsolve(conditions, [left, middle, right]))
assert len(solutions) == 1 and not solutions[0].free_symbols
assert list(solutions[0]) == [sp.Rational(-1, 4), sp.Rational(3, 2),
                              sp.Rational(-1, 4)]
smooth = np.array([float(w) for w in filter_exact])
compensate = np.array([float(w) for w in solutions[0]])
combined = np.convolve(smooth, compensate)
assert np.allclose(16 * combined, [-1, 4, 10, 4, -1])

# Stencils acting on every grid wave against the closed responses.
all_responses = []
for mode in range(CELLS // 2 + 1):
    theta = 2 * np.pi * mode / CELLS
    per_wave = CELLS / mode if mode else np.inf
    f_meas = measured_response([smooth], per_wave)
    c_meas = measured_response([compensate], per_wave)
    fc_meas = measured_response([smooth, compensate], per_wave)
    assert abs(f_meas - np.cos(theta / 2)**2) < 1e-12
    assert abs(c_meas - (1 + np.sin(theta / 2)**2)) < 1e-12
    assert abs(fc_meas - (1 - np.sin(theta / 2)**4)) < 1e-12
    all_responses.append(fc_meas.real)
assert np.all(np.diff(all_responses) < 0)
assert abs(all_responses[0] - 1) < 1e-12 and abs(all_responses[-1]) < 1e-12

# Order of passes and charge conservation on an irregular density.
rng = np.random.default_rng(12)
sample = rng.random(CELLS)
one_order = apply_stencil(compensate, apply_stencil(smooth, sample))
other_order = apply_stencil(smooth, apply_stencil(compensate, sample))
assert np.allclose(one_order, other_order)
assert np.allclose(one_order, apply_stencil(combined, sample))
assert abs(one_order.sum() - sample.sum()) < 1e-11

# Leading losses: halving theta divides them by about 4 and 16.
loss_f = [1 - measured_response([smooth], c).real for c in (32, 64)]
loss_fc = [1 - measured_response([smooth, compensate], c).real
           for c in (32, 64)]
ratio_f, ratio_fc = loss_f[0] / loss_f[1], loss_fc[0] / loss_fc[1]
assert abs(ratio_f - 4) < 0.05 and abs(ratio_fc - 16) < 0.2
assert abs(loss_f[1] / ((2 * np.pi / 64)**2 / 4) - 1) < 0.002
assert abs(loss_fc[1] / ((2 * np.pi / 64)**4 / 16) - 1) < 0.003

# An asymmetric stencil can cancel the quadratic loss but moves the density.
rival = [sp.Rational(-3, 8), sp.Rational(5, 4), sp.Rational(1, 8)]
rival_product = symbolic_response(filter_exact) * symbolic_response(rival)
rival_square = rival_product * rival_product.subs(theta_s, -theta_s)
assert sp.simplify(sp.diff(rival_square, theta_s, 2).subs(theta_s, 0)) == 0
rival_float = np.array([float(w) for w in rival])
rival_shift = abs(np.angle(measured_response([rival_float], 8))) / (np.pi / 4)
long_shift = abs(np.angle(measured_response([rival_float], 64))) / (
    2 * np.pi / 64)
assert abs(long_shift - 0.5) < 0.01

# Worked example at eight cells per wavelength.
density = 1e16
temperature_ev = 3.0
dx = 1e-4
ripple_fraction = 0.10
cells_per_wave = 8
theta = 2 * np.pi / cells_per_wave
wavelength = cells_per_wave * dx
k = 2 * np.pi / wavelength
debye = np.sqrt(epsilon_0 * temperature_ev / (density * e))
ripple = ripple_fraction * density
response_f = measured_response([smooth], cells_per_wave).real
response_c = measured_response([compensate], cells_per_wave).real
response_fc = measured_response([smooth, compensate], cells_per_wave).real
assert abs(response_f - (2 + np.sqrt(2)) / 4) < 1e-12
assert abs(response_fc - (1 - (1 - response_f)**2)) < 1e-12

# Deposit a continuous ripple with hat-shaped particles by quadrature.
points, weights = np.polynomial.legendre.leggauss(12)
points, weights = (points + 1) / 2, weights / 2
deposited = np.array([np.sum(weights * (1 - points) * (
    np.cos(theta * (j + points)) + np.cos(theta * (j - points))))
    for j in nodes])
deposit_factor = 2 * np.mean(deposited * np.cos(theta * nodes))
shape = (np.sin(theta / 2) / (theta / 2))**2
assert abs(deposit_factor - shape) < 1e-12

# Solve the periodic three-point Poisson equation, difference and interpolate.
identity = np.eye(CELLS)
laplacian = (np.roll(identity, 1, axis=1) + np.roll(identity, -1, axis=1)
             - 2 * identity)
potential_ideal = e * ripple / (epsilon_0 * k**2)
field_ideal = e * ripple / (epsilon_0 * k)
fine = (np.arange(CELLS * 400) + 0.5) / 400


def solve_fields(relative_density):
    source = e * ripple * relative_density * dx**2 / epsilon_0
    potential = np.linalg.lstsq(laplacian, source, rcond=1e-10)[0]
    field = -(np.roll(potential, -1) - np.roll(potential, 1)) / (2 * dx)
    gathered = np.interp(fine, nodes, field, period=CELLS)
    v_amp = abs(2 * np.mean(potential * np.cos(theta * nodes)))
    e_amp = abs(2 * np.mean(gathered * np.sin(theta * fine)))
    return v_amp, e_amp


v_raw, e_raw = solve_fields(deposited)
v_f, e_f = solve_fields(apply_stencil(smooth, deposited))
v_fc, e_fc = solve_fields(apply_stencil(combined, deposited))
difference_factor = np.sin(theta) / theta
for v_amp, e_amp, response in ((v_raw, e_raw, 1.0), (v_f, e_f, response_f),
                               (v_fc, e_fc, response_fc)):
    assert abs(v_amp / potential_ideal - response) < 1e-9
    assert abs(e_amp / field_ideal
               - response * difference_factor * shape) < 1e-5

# Particle noise: random positions and Poisson particle number.
per_cell = 100
trials = 1500
kernels = {"unfiltered": np.array([0.0, 1.0, 0.0]),
           "filtered": smooth, "compensated": combined}
sum_squares = dict.fromkeys(kernels, 0.0)
for _ in range(trials):
    position = rng.random(rng.poisson(per_cell * CELLS)) * CELLS
    cell = np.minimum(position.astype(int), CELLS - 1)
    part = position - cell
    grid = (np.bincount(cell, 1 - part, minlength=CELLS)
            + np.bincount((cell + 1) % CELLS, part, minlength=CELLS))
    deviation = grid / per_cell - 1
    for name, kernel in kernels.items():
        sum_squares[name] += np.mean(apply_stencil(kernel, deviation)**2)
noise_formula, noise_run = {}, {}
for name, kernel in kernels.items():
    overlap = np.correlate(kernel, kernel, "full")
    centre = len(kernel) - 1
    variance = (2 * overlap[centre] / 3 + overlap[centre + 1] / 3) / per_cell
    noise_formula[name] = np.sqrt(variance)
    noise_run[name] = np.sqrt(sum_squares[name] / trials)
    # Statistical error of the sampled deviation is below one percent.
    assert abs(noise_run[name] / noise_formula[name] - 1) < 0.025

# Sharp edge: density one in the middle half of the grid, zero elsewhere.
block = ((nodes >= 16) & (nodes < 48)).astype(float)
block_f = apply_stencil(smooth, block)
block_fc = apply_stencil(combined, block)
leak_f, leak_fc = block_f[:16].sum(), block_fc[:16].sum()
assert block_f.min() >= 0 and block_f.max() <= 1
assert abs(block_fc.min() + 1 / 16) < 1e-12
assert abs(block_fc.max() - 17 / 16) < 1e-12

print("Compensator weights (left, middle, right):", *compensate)
print("Combined five weights times 16:", *(16 * combined))
print("Cells per wave | filtered | compensated response")
for count in (2, 4, 8, 16, 32):
    a = measured_response([smooth], count).real
    b = measured_response([smooth, compensate], count).real
    print(f"  {count:2d} | {abs(a):.6f} | {abs(b):.6f}")
print(f"Loss ratio, 32 to 64 cells, filtered: {ratio_f:.3f}")
print(f"Loss ratio, 32 to 64 cells, compensated: {ratio_fc:.3f}")
print(f"theta at eight cells: {theta:.6f} rad")
print(f"Compensator alone at eight cells: {response_c:.6f}")
print(f"Filtered loss at eight cells: {100*(1-response_f):.4f} %")
print(f"Compensated loss at eight cells: {100*(1-response_fc):.4f} %")
print(f"Leading estimate, filtered loss: {100*theta**2/4:.4f} %")
print(f"Leading estimate, compensated loss: {100*theta**4/16:.4f} %")
print(f"Loss reduction factor: {(1-response_f)/(1-response_fc):.4f}")
print(f"Asymmetric rival, shift at eight cells: {rival_shift:.3f} cells")
print(f"Electron density: {density*1e-6:.2e} cm^-3")
print(f"Electron temperature: {temperature_ev:.1f} eV")
print(f"Cell size: {dx*1e3:.3f} mm; wavelength: {wavelength*1e3:.3f} mm")
print(f"Debye length: {debye*1e3:.4f} mm; k*Debye length: {k*debye:.3f}")
print(f"Ripple before filter: {ripple*1e-6:.4e} cm^-3")
print(f"Ripple after filter: {ripple*response_f*1e-6:.4e} cm^-3")
print(f"Ripple after compensator: {ripple*response_fc*1e-6:.4e} cm^-3")
print(f"Linear deposition factor: {deposit_factor:.5f}")
print(f"Centred difference factor: {difference_factor:.5f}")
print(f"Field factor without filter: {e_raw/field_ideal:.5f}")
print("Amplitudes: potential (V) | field on particles (V/cm)")
for name, v_amp, e_amp in (("continuum", potential_ideal, field_ideal),
                           ("grid, no filter", v_raw, e_raw),
                           ("grid, filtered", v_f, e_f),
                           ("grid, compensated", v_fc, e_fc)):
    print(f"  {name}: {v_amp:.4f} | {e_amp/100:.3f}")
print(f"Particles per cell: {per_cell}; random trials: {trials}")
print("Relative density noise: formula (%) | random run (%)")
for name in kernels:
    print(f"  {name}: {100*noise_formula[name]:.3f} | "
          f"{100*noise_run[name]:.3f}")
print(f"Sharp edge, compensated minimum: {block_fc.min():.4f} of plateau")
print(f"Sharp edge, compensated maximum: {block_fc.max():.4f} of plateau")
print(f"Charge across edge, filtered: {leak_f:.4f} cell contents")
print(f"Charge across edge, compensated: {leak_fc:.4f} cell contents")
print("verified")
```

Printed output:

```
Compensator weights (left, middle, right): -0.25 1.5 -0.25
Combined five weights times 16: -1.0 4.0 10.0 4.0 -1.0
Cells per wave | filtered | compensated response
   2 | 0.000000 | 0.000000
   4 | 0.500000 | 0.750000
   8 | 0.853553 | 0.978553
  16 | 0.961940 | 0.998551
  32 | 0.990393 | 0.999908
Loss ratio, 32 to 64 cells, filtered: 3.990
Loss ratio, 32 to 64 cells, compensated: 15.923
theta at eight cells: 0.785398 rad
Compensator alone at eight cells: 1.146447
Filtered loss at eight cells: 14.6447 %
Compensated loss at eight cells: 2.1447 %
Leading estimate, filtered loss: 15.4213 %
Leading estimate, compensated loss: 2.3782 %
Loss reduction factor: 6.8284
Asymmetric rival, shift at eight cells: 0.405 cells
Electron density: 1.00e+10 cm^-3
Electron temperature: 3.0 eV
Cell size: 0.100 mm; wavelength: 0.800 mm
Debye length: 0.1288 mm; k*Debye length: 1.011
Ripple before filter: 1.0000e+09 cm^-3
Ripple after filter: 8.5355e+08 cm^-3
Ripple after compensator: 9.7855e+08 cm^-3
Linear deposition factor: 0.94964
Centred difference factor: 0.90032
Field factor without filter: 0.85498
Amplitudes: potential (V) | field on particles (V/cm)
  continuum: 0.2933 | 23.039
  grid, no filter: 0.2933 | 19.698
  grid, filtered: 0.2504 | 16.813
  grid, compensated: 0.2871 | 19.276
Particles per cell: 100; random trials: 1500
Relative density noise: formula (%) | random run (%)
  unfiltered: 8.165 | 8.175
  filtered: 5.774 | 5.798
  compensated: 6.654 | 6.675
Sharp edge, compensated minimum: -0.0625 of plateau
Sharp edge, compensated maximum: 1.0625 of plateau
Charge across edge, filtered: 0.2500 cell contents
Charge across edge, compensated: 0.1250 cell contents
verified
```
